# X-ray edge spectrum of a finite Fermi sea from determinant overlaps

## Result

Take one channel of spinless electrons at zero temperature, \(N\) levels of spacing \(\Delta=2D/N\), \(M\) filled, and a static contact potential \(V\) switched on by the core hole. Let \(\delta\) be the phase shift at the Fermi level \(\mu\), \(x=\delta/\pi\), \(a=(1-x)^2\), \(x_E=dx/dE\) at \(\mu\). The absorption lines fall into groups \(n=0,1,2,\dots\) about \(n\Delta\) above threshold, with total weights \(W_n\). For \(N\to\infty\) at fixed \(M/N\),

\[ \ln W_0=-a\ln N+\ln C+\frac{b\ln N+c}{N}+\dots,\qquad b=2D\,a\,x_E, \tag{1} \]

\[ \frac{W_n}{W_0}=\frac{\Gamma(n+a)}{\Gamma(a)\,n!}\,\big[1+2n\,x_E\Delta\ln N+O(N^{-1})\big]\quad(n\ \text{fixed}), \tag{2} \]

and for \(\Delta\ll\omega-\omega_{\rm th}\ll D\)

\[ A(\omega)\simeq\frac{C}{2D\,\Gamma(a)}\Big(\frac{2D}{\omega-\omega_{\rm th}}\Big)^{\alpha},\qquad \alpha=1-a=\frac{2\delta}{\pi}-\Big(\frac{\delta}{\pi}\Big)^2. \tag{3} \]

A finite sea has lines and no power law, so the Mahan-Nozières-De Dominicis exponent \(\alpha\) is read from (1) or (2), and both converge as \(\ln N/N\). The \(W_n/W_0\) up to \(n_{\max}\) follow exactly from determinants of size \(n_{\max}\).

## Model and final levels

The levels are \(\epsilon_k=-D+(k-\tfrac12)\Delta\), \(k=1,\dots,N\), with \(\mu=-D+M\Delta\), \(\rho=1/2D\) and \(g=\rho V\). The final one-body Hamiltonian is \(h+V|\psi\rangle\langle\psi|\) with \(|\psi\rangle=N^{-1/2}\sum_k|k\rangle\), and the core electron is lifted into \(\psi\). With \(\hbar=1\), the dipole element set to one, the core level at zero, no lifetime and no recoil, \(A(\omega)=\sum_SW_S\,\delta(\omega-\omega_S)\) and \(W_S=|\langle S|\psi^\dagger|0\rangle|^2\), where \(S\) is a set of \(M+1\) final orbitals.

With \(u_j=\langle\psi|\phi_j\rangle\) the eigenvalue equation reads \((E_j-\epsilon_k)\phi_j(k)=Vu_j/\sqrt N\). Dividing and projecting on \(\psi\) gives

\[ \phi_j(k)=\frac{V}{\sqrt N}\frac{u_j}{E_j-\epsilon_k},\qquad 1=V\mathcal G(E_j),\qquad \mathcal G(z)=\frac1N\sum_k\frac1{z-\epsilon_k}. \tag{4} \]

\(\mathcal G\) falls from \(+\infty\) to \(-\infty\) between neighbouring poles, so each gap holds one root. The remaining root lies below the band for \(V<0\) and above it for \(V>0\). Write \(E_j=\epsilon_j-x_j\Delta\) and \(s_j=j-x_j\). The in-band levels then have \(0<x_j<1\) for \(V<0\) and \(-1<x_j<0\) for \(V>0\). This counting fixes the branch of \(\delta\).

Since \(N\Delta/V=1/g\), the condition is \(\sum_k(s-k)^{-1}=1/g\). The digamma recurrence \(\Psi(s+1)-\Psi(s)=1/s\) sums the left side to \(\Psi(s)-\Psi(s-N)\). The reflection \(\Psi(z)=\Psi(1-z)-\pi\cot\pi z\), with \(\cot\pi(s-N)=-\cot\pi x_j\), gives

\[ f(x_j)\equiv\Psi(s_j)-\Psi(N+1-s_j)-\pi\cot\pi x_j-1/g=0. \tag{5} \]

\(f\) increases with \(x_j\) across its unit interval. Inside the band \(\Psi(s)=\ln(s-\tfrac12)+O(s^{-2})\), \(s-\tfrac12=(D+E)/\Delta\) and \(N+\tfrac12-s=(D-E)/\Delta\), so \(x_j=x(E_j)+O(N^{-2})\) with

\[ \pi\cot\pi x(E)=\ln\frac{D+E}{D-E}-\frac1g,\qquad x_E=-\frac{2D\sin^2\delta}{\pi^2(D^2-\mu^2)}. \tag{6} \]

The second form follows from differentiating the first, \(-\pi^2x_E/\sin^2\delta=2D/(D^2-E^2)\). The argument of \(x\) is the shifted energy \(E_j\), which matters for \(b\).

## Weights as determinants and products

\(\psi^\dagger|0\rangle\) is a Slater determinant of \(|1\rangle,\dots,|M\rangle,|\psi\rangle\), so the amplitude is \(\det A_S\), where \(A\) is the \(N\times(M+1)\) matrix of overlaps of \(\phi_j\) with these states and \(A_S\) keeps the rows in \(S\). The Cauchy-Binet formula gives \(\sum_SW_S=\det A^TA\), the Gram determinant, which equals the squared norm of the empty part of \(\psi\), namely \((N-M)/N\).

By (4), row \(j\) has the factor \(u_j\) and each of the first \(M\) columns the factor \(V/\sqrt N\). What remains is

\[ \det\Big[\frac1{E_j-\epsilon_k}\,\Big|\,1\Big]=\pm\frac{\prod_{i<j\in S}(E_j-E_i)\prod_{k<l\le M}(\epsilon_l-\epsilon_k)}{\prod_{j\in S,\,k\le M}(E_j-\epsilon_k)}. \tag{7} \]

To prove (7), multiply the determinant by the denominator. The result is a polynomial of degree \(M(M-1)+M=M^2\), antisymmetric in the \(E\) and in the \(\epsilon\), hence divisible by both difference products, whose degrees \(M(M+1)/2+M(M-1)/2\) add to \(M^2\). The quotient is a constant. Multiplying both sides by \(E_j-\epsilon_1\) and letting \(E_j\to\epsilon_1\) reduces each, up to sign, to the case \(M-1\), and at \(M=0\) both equal 1.

The function \(1-V\mathcal G(z)\) has poles \(\epsilon_k\), zeros \(E_i\) and limit 1, so it equals \(\prod_i(z-E_i)/\prod_k(z-\epsilon_k)\). Its residue at \(\epsilon_k\) is \(-V/N\). Its derivative at \(E_j\) is \(-V\mathcal G'(E_j)=1/(Vu_j^2)\), because normalising (4) gives \(u_j^{-2}=-V^2\mathcal G'(E_j)\). Therefore

\[ \frac{|V|}{N}=\frac{\prod_i|\epsilon_k-E_i|}{\prod_{l\ne k}|\epsilon_k-\epsilon_l|},\qquad u_j^2=\frac{\prod_k|E_j-\epsilon_k|}{|V|\prod_{i\ne j}|E_j-E_i|}. \]

Insert these in \(W_S=\prod_Su_j^2\,|V|^M(|V|/N)^M\times(7)^2\), using the first relation once for each \(k\le M\). The squared numerator of (7) cancels the \(EE\) pairs inside \(S\) and the \(\epsilon\epsilon\) pairs inside the sea. The squared denominator cancels the pairs \(j\in S,k\le M\), which occur once in each relation. This leaves

\[ W_S=\frac1{|V|}\frac{\prod_{j\in S,k>M}|E_j-\epsilon_k|\prod_{k\le M,i\notin S}|\epsilon_k-E_i|}{\prod_{j\in S,i\notin S}|E_j-E_i|\prod_{k\le M<l}|\epsilon_k-\epsilon_l|}. \tag{8} \]

## Scaling of the threshold line

For \(S=\{1,\dots,M+1\}\) relabel \(E_{j+1}=\epsilon_j-y_j\Delta\), \(y_j=x_{j+1}-1\). For \(j\le M<k\le N-1\) and \(d=k-j\), the four factors of (8) in units of \(\Delta\) are

\[ \frac{(d+y_j)(d-y_k)}{d\,(d-y_k+y_j)}=1-\frac{y_jy_k}{d\,(d-y_k+y_j)}\equiv1+t_{jk}, \]

since the numerator is \(d^2+d(y_j-y_k)-y_jy_k\). Collecting the unpaired factors, those with \(E_1\) or \(\epsilon_N\), and using \(\Delta/|V|=1/N|g|\),

\[ \ln W_0=\sum_{jk}\ln|1+t_{jk}|+\ln\frac{N-s_1}{N|g|}+\sum_{k=M+1}^{N-1}\ln\frac{k-s_1}{s_{k+1}-s_1}+\sum_{j=1}^{M}\ln\frac{|N-s_{j+1}|}{N-j}. \tag{9} \]

The last three terms involve only distances of order \(N\) and tend to constants. In the first, \(d\) pairs straddle the Fermi level at distance \(d\). With \(y=x-1\) the range \(1\ll d\ll N\) gives \(-y^2\sum_d d/d^2=-a\ln N\). Higher powers of \(t\) give convergent sums such as \(\sum d^{-3}\).

The \(\ln N/N\) term comes from the slope of \(x(E)\). From \(E_{j+1}-\mu=(j-M-\tfrac12-y_j)\Delta\),

\[ y_j=y+x_E\Delta\,[(j-M-\tfrac12)-y]+O(\Delta^2). \]

At fixed \(d\) the pairs are \(j=M-m\), \(k=M-m+d\), \(m=0,\dots,d-1\), and \(\sum_m(j+k-2M-1)=\sum_m(d-1-2m)=0\), so the position terms drop out of \(\sum y_jy_k\), leaving \(d\,y^2(1-2x_E\Delta)\). The denominator is \(d^2(1-x_E\Delta)\), because \(y_k-y_j=x_E\Delta\,d\). The coefficient of \(-\ln N\) becomes \(a(1-x_E\Delta)\), and \(a\,x_E\Delta\ln N=b\ln N/N\) as in (1). Curvature of \(x(E)\) brings extra powers of \(d/N\), which remove the \(1/d\) tail and feed \(C\) and \(c\). This is a power count, in which the band edges are taken to add no logarithm at order \(1/N\); the fits below test it.

The overlap of the two \(M\)-electron ground states follows from the same steps without the border column and without relabelling. Its square is \(\prod_{j\le M<k}(1+t_{jk})\) with \(y_j\to x_j\), and it obeys (1) with \(a\to x^2\). This is Anderson's orthogonality catastrophe. In absorption the mismatch is \(1-x\), one added electron less the charge \(x\) that the potential draws in. In \(\alpha\), the term \(2x\) is the attraction of the added electron to the hole and \(-x^2\) is the orthogonality of the sea.

## Threshold energy

The threshold obeys \(\omega_{\rm th}-\mu=\Delta/2-\Delta\sum_{j\le M+1}x_j\). Take \(V<0\). Below the band \(\mathcal G=\rho\ln[(E+D)/(E-D)]\) for large \(N\), so \(E_1=-D-B\) has \(B/(B+2D)=q=e^{1/g}\), \(B=2Dq/(1-q)\) and \(x_1\Delta=B+\Delta/2\). For the rest, \(j=(E+D)/\Delta+\tfrac12+x(E)\). The midpoint rule integrates from \(j=\tfrac32\), where \(E=-D\) and \(x=1\), to \(j=M+\tfrac32\), where \(E=\mu+(1-x)\Delta\):

\[ \Delta\sum_{j=2}^{M+1}x_j=\int x\,(1+x_E\Delta)\,dE=\int_{-D}^{\mu}x\,dE+x(1-x)\Delta+\tfrac12(x^2-1)\Delta. \]

Adding up, the terms in \(\Delta\) are \(\tfrac12-\tfrac12-x+x^2-\tfrac12x^2+\tfrac12=\tfrac12(1-x)^2\), so

\[ \omega_{\rm th}=\mu-\int_{-D}^\mu x\,dE-B+\tfrac12a\Delta, \tag{10} \]

which is Fumi's theorem with its finite-size term. Equation (6) fails level by level at the band bottom. The summed shift is still given correctly, since it is a contour integral of \(z\,d\ln(1-V\mathcal G)\) that can pass far below the band, where \(\mathcal G\) differs from its continuum form by \(O(\Delta^2)\).

## Generating function for the excited lines

Define the level of \(S\) as \(n=\sum_{j\in S}j-\sum_{j\le M+1}j\). For small \(n\) its energy above threshold is \(n\Delta(1-x_E\Delta)\), with a spread set by the curvature of \(x(E)\). Let \(A_0\) be the first \(M+1\) rows of \(A\), \(A_{\rm out}\) the rest, and \(K=A_{\rm out}A_0^{-1}\). Then \(A=XA_0\), with \(X\) the unit matrix stacked on \(K\), and \(W_S/W_0=(\det X_S)^2\). Give row \(j\) the weight \(z^{j-M-1}\), and set \(Z_p={\rm diag}\,z^{p-M-1}\) for \(p>M+1\), \(Z_h={\rm diag}\,z^{M+1-h}\) for \(h\le M+1\). Cauchy-Binet sums the weighted squares to \(\det(Z_h^{-1}+K^TZ_pK)\). Dividing by the ground-state weight \(\det Z_h^{-1}\),

\[ F(z)=\sum_n\frac{W_n}{W_0}z^n=\det\big[1+K^TZ_pKZ_h\big]. \tag{11} \]

A state with a particle at \(p\) and a hole at \(h\) has \(n\ge p-h\), so \(p-M-1\le n\) and \(M+1-h\le n-1\). An \(n_{\max}\times n_{\max}\) window of \(K\) is therefore exact for \(n\le n_{\max}\).

By Cramer's rule \(K_{ph}\) is \(\det A_0\) with row \(h\) replaced by row \(p\), over \(\det A_0\). In (7) this replaces \(E_h\) by \(E_p\):

\[ K_{ph}=\frac{u_p}{u_h}\prod_{j\ne h}\frac{s_p-s_j}{s_h-s_j}\prod_{k\le M}\frac{s_h-k}{s_p-k}=\pm\frac{e^{\lambda_p-\lambda_h}}{s_p-s_h}, \tag{12} \]

\[ \lambda_i=-\tfrac12\ln\sum_{k=1}^N\frac1{(s_i-k)^2}+\ln(s_i-s_1)+\sum_{j=1}^M\ln\Big|\frac{s_i-s_{j+1}}{s_i-j}\Big|, \]

where the vanishing numerator at \(j+1=i\) is replaced by 1, and \(1/(s_p-s_h)\) removes the factor \(j=h\) from the full product for \(p\). The sign is a product \(\sigma_p\sigma_h\). In (11) \(\sigma_p\) appears squared and \(\sigma_h\) acts as a similarity transformation, so all signs may be dropped.

## Scaling limit of the lines

At fixed \(n\) and \(N\to\infty\), \(u_p/u_h\to1\) and \((s_p-s_1)/(s_h-s_1)\to1\). Since \(s-s_{j+1}=s-j+y_j\), a distant term of the last sum in \(\lambda\) is \(y_j/(s-j)\), with derivative \(-y_j/(s-j)^2\). This sum converges, so in the limit only levels near \(\mu\) count and all \(y_j\) may be set to \(y\). At the next order \(y_j\simeq y-x_E\Delta\,d\) at depth \(d\) adds \(+x_E\Delta\sum1/d=x_E\Delta\ln N\) per unit displacement. The displacements of a level-\(n\) state total \(n\), and squaring the amplitude gives the bracket in (2). The sum starts near \(d\sim n\), so for large \(n\) the logarithm is \(\ln(N/n)\).

The uniform limit is a Cauchy matrix \(1/(j-y-k)\), which is also realised on a ring \(0<\theta<2\pi\): the orbitals \(e^{ik\theta}\) and \(e^{i(j-y)\theta}\) have overlap \((e^{-2\pi iy}-1)/[2\pi i(j-y-k)]\). The final states are \(U|S\rangle\) with \(U=\exp(-iy\sum_i\theta_i)\), and the amplitudes are \(\langle S|U^\dagger|0\rangle\). The Fourier series \(\theta=\pi+\sum_{m\ne0}(i/m)e^{im\theta}\) and \(b_m^\dagger=\sum_kc^\dagger_{k+m}c_k\) give, up to a phase, \(U^\dagger=\exp[-y\sum_{m>0}(b_m^\dagger-b_m)/m]\). On the bottomless ladder \([b_m,b_{m'}^\dagger]=\delta_{mm'}\sum_k(n_k-n_{k+m})=m\,\delta_{mm'}\), the sum counting the \(m\) extra filled terms, and \(b_m|0\rangle=0\). Because the commutator is a number, \(U^\dagger|0\rangle\propto\exp(-y\sum_mb_m^\dagger/m)|0\rangle\), and the constant cancels in ratios. Each \(b_m^\dagger\) raises the level by \(m\), and \(\langle e^{\kappa b_m}e^{\kappa z^mb_m^\dagger}\rangle=e^{\kappa^2mz^m}\) with \(\kappa=-y/m\), so

\[ F(z)\to\exp\Big(y^2\sum_{m\ge1}\frac{z^m}m\Big)=(1-z)^{-a}, \]

whose binomial coefficients are those in (2). One step is assumed here, that the truncated sea converges to the ladder. It is needed only for small \(|y|\), because the products in (12) telescope to polynomials in \(y\) in the limit, as the boson amplitudes are. For \(n=1\) it can be verified directly: the difference product gives \(\prod_{j<M}(M+1-j)/(M-j)=M\), the other product \(-y/(M-y)\), and the amplitude tends to \(-y\). The numerical check covers \(n\le8\).

Stirling's formula gives \(\Gamma(n+a)/n!=n^{a-1}[1+\kappa_1/n+\dots]\). The recurrence \(W_{n+1}/W_n=(n+a)/(n+1)\) fixes \(\kappa_1\): its logarithm \((a-1)/n-(a^2-1)/2n^2\) must equal \((a-1)/n-(a-1)/2n^2-\kappa_1/n^2\), so \(\kappa_1=a(a-1)/2\). With \(A\simeq W_n/\Delta\) and \(n=(\omega-\omega_{\rm th})N/2D\), the powers \(N^{-a}N^{a-1}N\) cancel and (3) remains. At \(V\to0\), \(a=1\), \(W_n=1/N\) and \(A=\rho\). Attraction (\(0<x<1\)) gives a divergent edge and repulsion a rounded one. For spin \(\tfrac12\) without interaction between the spins, the spectator sea multiplies \(F\) by \((1-z)^{-x^2}\) and \(W_0\) by the squared overlap, so \(\alpha=2x-2x^2\).

## Algorithm

```
input N, M, g, nmax (nmax <= M, M+1+nmax <= N)
1 in-band x_j: 52 bisections of (5) on (0,1) if g<0, (-1,0) if g>0
2 split level: solve sum_{m=0}^{N-1} 1/(t+m) = 1/|g|, 0 < t < N|g|+1
  x_1 = t if g<0, x_N = -t if g>0
3 ln W_0 from (9), log1p(t_jk), or log|1+t_jk| where t_jk < -1/2
4 lambda_i for p = M+2..M+1+nmax and h = M+1..M+2-nmax; K from (12)
5 L = 8 nmax, r = 10^(-13/L), z_l = r exp(2 pi i l/L), l = 0..L/2
  F_l = det(1 + K^T Zp K Zh)
6 W_n/W_0 = irfft(conj F, L)[n] / r^n
7 over sizes fit ln W_0 to {ln N, 1, N^-k ln N, N^-k}, k = 1..3
```

Step 2 is the secular sum with \(s=1-t\) or \(s=N+t\). Step 6 uses \(F(\bar z)=\overline{F(z)}\). Steps 1, 2 and 4 cost \(O(N)\), \(O(N)\) and \(O(n_{\max}N)\), step 3 costs \(O(M(N-M))\), and step 5 costs \(O(n_{\max}^4)\). Line ratios are thus cheap at sizes where \(W_0\) is not. For a band without (5) or a non-contact potential, (11) still holds, with \(K\) from an \(O(N^3)\) diagonalisation and solve.

There are three estimators. The size fit gives \(\alpha=1-a\). The naive slope \(-\ln(W_{2n}/W_n)/\ln2\) equals \(\alpha+a(a-1)/(4n\ln2)+O(n^{-2})\) in the scaling limit, from \(\kappa_1(1/2n-1/n)\). The ratio \(a_{\rm est}(n)=(n+1)W_{n+1}/W_n-n\) inverts the recurrence and has no \(1/n\) bias, but it multiplies the relative band correction of \(W_{n+1}/W_n\) by \(n+a\).

## Stability and failure modes

Cancellation. The four products in (8) hold \(O(N^2)\) logarithms of size \(\ln N\) that nearly cancel. The paired forms (9) and (12) add small terms instead. In the pair terms and in \(\lambda_i\), form differences as an integer minus a difference of shifts, since \(s_j\) itself carries \(x_j\) only to about \(N\) times the machine precision. For \(V>0\), \(y<-1\) makes \(1+t\) negative at \(d=1\), hence the modulus.

Radius. The transform returns \(W_n+W_{n+L}r^L+\dots\), so aliasing is suppressed by \(r^L=10^{-13}\), and rounding errors grow by at most \(r^{-n_{\max}}=10^{13/8}\). Coefficients beyond \(n_{\max}\) belong to the truncated \(K\) and must be discarded.

Branch. \(\alpha\) is not periodic in \(\delta\). A principal-value arctangent returns \(x-1\) when \(\delta>\pi/2\), which turns \(a\) into \((2-x)^2\). The relabelling argument assigns that value to the second threshold, where the bound state is left empty (not tested here). That threshold begins at \(n=M+1\), outside the window.

Window. Equation (3) needs \(1\ll n\ll N\), and the two errors, \(\kappa_1/n\) and \(2n\,x_E\Delta\ln(N/n)\), move in opposite directions with \(n\). Near a band edge \(x_E\) grows as \(1/(D^2-\mu^2)\) up to the slowly varying \(\sin^2\delta\), and larger \(N\) is needed. A fit without the \(\ln N/N\) column puts that term into \(a\). The logarithmic columns are nearly collinear, so centre \(\ln N\) and span a decade or more in size. Temperature or a core-hole width cuts the power law off at small \(\omega-\omega_{\rm th}\), and recoil or electron interaction lies outside the model.

## Worked example

Take \(D=5\) eV, \(V=-3\) eV and half filling, so \(g=-0.3\) and the logarithm in (6) vanishes. Then \(\tan\delta=0.3\pi\), \(\delta=0.755794\) rad, \(x=0.240577\), \(a=0.576724\) and \(\alpha=0.481154-0.057877=0.42328\). The slope is \(2Dx_E=-4\sin^2\delta/\pi^2=-0.190651\), so \(b=0.576724\times(-0.190651)=-0.10995\).

Threshold. \(B=0.369937\) eV and the band integral is \(1.668589\) eV, so the Fumi shift is \(-2.038526\) eV. At \(N=2048\), \(\Delta=0.004883\) eV and (10) adds \(0.28836\,\Delta=0.001408\) eV, giving \(-2.037118\) eV, as in the level sum, whose excess is \(0.28838\,\Delta\).

Size scaling. From \(W_0=0.03467622\) at \(N=256\) and \(0.02328223\) at \(512\), the two-size estimate is \(1+\ln(0.671418)/\ln2=0.425283\). By (1) its excess over \(\alpha\) is \([-b\ln(N/2)-c]/(2N\ln2)\).

| sizes | estimate | excess | \(b\) term | rest |
|---|---|---|---|---|
| 256, 512 | 0.425283 | 0.00201 | 0.00150 | 0.00050 |
| 512, 1024 | 0.424387 | 0.00111 | 0.00086 | 0.00025 |
| 1024, 2048 | 0.423885 | 0.00061 | 0.00048 | 0.00013 |

The excess falls by about 1.8 per doubling, and the rest halves, as a \(c/N\) term must. The fit over nine sizes from 192 to 3072 gives \(\alpha=0.423276\), \(b=-0.10995\) and \(C=0.851644\). At quarter filling, \(V=-2.2563\) eV has the same \(\delta(\mu)\) and gives the same fitted \(\alpha\), with \(b=-0.14660\). The fits also reproduce \(2x-x^2\) for \(\delta>\pi/2\) (quarter filling, \(V=-20\) eV, \(x=0.559934\), \(\alpha=0.806342\)) and for repulsion (half filling, \(V=+3\) eV, \(\alpha=-0.539031\)). Adding the overlap exponent \(0.057877\) to \(a\) gives \(\alpha=0.365399\) for spin \(\tfrac12\) in the first case.

Lines. The limits are \(W_1/W_0=a\) and \(W_2/W_0=a(a+1)/2=0.454667\). At \(N=2048\) the values are \(0.575785\) and \(0.453269\). Extrapolation in \(N\) returns the limits, with \(\ln N/N\) coefficients \(-0.3813\) and \(-0.7626\), equal to \(2n\times(-0.190651)\).

Estimators at \(N=32768\) (\(\Delta=0.305\) meV). The naive slope is \(0.38112\), \(0.41349\) and \(0.42443\) from \(n=2\), \(8\) and \(32\). The last value lies near \(\alpha\) through a cancellation. The limiting weights alone give \(\ln(0.148692/0.111096)/\ln2=0.42052\), low by \(0.0028\), and the computed weights \(0.148217\) and \(0.110441\) fall below their limits by \(0.32\%\) and \(0.59\%\), which raises the slope by \(0.0039\). The ratio estimator gives \(1-0.576646=0.42335\) at \(n=0\) and drifts to \(0.42408\) at \(n=7\) and \(0.42609\) at \(n=31\). The leading-logarithm estimate of the last drift, \(31.6\times(0.3813/32768)\times\ln1024=0.0025\), compares with the observed \(0.0028\). The lowest line is the best place to apply it.

Spectrum. At \(\omega-\omega_{\rm th}=0.3125\) eV, \(W_n/\Delta\) is \(0.222810\), \(0.223739\) and \(0.224205\) eV\(^{-1}\) for \(N=512\), \(1024\) and \(2048\), against \(0.1\) eV\(^{-1}\) without the potential. The steps halve, pointing to about \(0.2247\) eV\(^{-1}\). The pure power law (3) gives \(0.238996\) eV\(^{-1}\), so the \(N=2048\) value is \(6.2\%\) below it, and little of this gap is a size effect. The band term \(2x_E(\omega-\omega_{\rm th})\ln32=2(-0.019065)(0.3125)(3.466)=-0.041\) accounts for about two thirds. That the remainder is a non-logarithmic term linear in \(\omega-\omega_{\rm th}\) is a conjecture. At \(1/32\) of the bandwidth the prefactor of (3) is thus good only to several per cent in this model.

The numerical check that follows also compares (8) and (11) with a Fock-space diagonalisation at \(N=8\), \(M=3\), and (5), (9) and (12) with dense diagonalisation at \(N=256\).

## What the check program prints

Only the program's output is given here, without the listing.

```
N=8 M=3: states 70, max|W_det-W_Fock| = 1.1e-14, sum W = 0.625000
N=8 M=3: W_0..W_3 = 0.284337 0.131360 0.089753 0.066238
inputs: D = 5.0 eV, V = -3.0 eV, rho V = -0.3, half filling (case A)
delta = 0.755794 rad, x = 0.240577, a = 0.576724, alpha = 0.423276, x^2 = 0.057877
2D dx/dE = -0.190651, dx/dE = -0.019065 1/eV
A: fill 0.5, V = -3.0000 eV, x = 0.240577, alpha fit 0.423276, 2x-x^2 0.423276
A: b fit -0.10995 theory -0.10995; overlap exp fit 0.057877 theory 0.057877; b fit -0.01103 theory -0.01103
B: fill 0.25, V = -2.2563 eV, x = 0.240577, alpha fit 0.423276, 2x-x^2 0.423276
B: b fit -0.14660 theory -0.14660; overlap exp fit 0.057877 theory 0.057877; b fit -0.01471 theory -0.01471
C: fill 0.25, V = -20.0000 eV, x = 0.559934, alpha fit 0.806342, 2x-x^2 0.806342
C: b fit -0.10098 theory -0.10098; overlap exp fit 0.313526 theory 0.313526; b fit -0.16349 theory -0.16349
D: fill 0.5, V = 3.0000 eV, x = -0.240577, alpha fit -0.539031, 2x-x^2 -0.539031
D: b fit -0.29342 theory -0.29342; overlap exp fit 0.057877 theory 0.057877; b fit -0.01103 theory -0.01103
A: prefactor C = 0.851644; spin-1/2 alpha fit 0.365399, 2x-2x^2 0.365399
A: N = 256, W_0 = 3.467622e-02, overlap^2 = 0.706951
A: N = 512, W_0 = 2.328223e-02, overlap^2 = 0.679225
A: N = 1024, W_0 = 1.562240e-02, overlap^2 = 0.652556
A: N = 2048, W_0 = 1.047900e-02, overlap^2 = 0.626917
A: two-size alpha N = 256->512: 0.425283
A: two-size alpha N = 512->1024: 0.424387
A: two-size alpha N = 1024->2048: 0.423885
binding B = 0.369937 eV, band integral = 1.668589 eV, Fumi shift = -2.038526 eV
N = 2048: Delta = 0.004883 eV, threshold-mu = -2.037118 eV, excess/Delta = 0.28838, a/2 = 0.28836
n = 1: W_n/W_0 N=2048 0.575785, extrapolated 0.576724, limit 0.576724, log coef -0.3813 theory -0.3813
n = 2: W_n/W_0 N=2048 0.453269, extrapolated 0.454667, limit 0.454667, log coef -0.7626 theory -0.7626
n = 4: W_n/W_0 N=2048 0.347190, extrapolated 0.349193, limit 0.349193, log coef -1.5252 theory -1.5252
n = 8: W_n/W_0 N=2048 0.261561, extrapolated 0.264351, limit 0.264351, log coef -3.0502 theory -3.0504
N = 32768: Delta = 0.30518 meV
N = 32768: n = 1, W_n/W_0 = 0.576646, limit 0.576724
N = 32768: n = 2, W_n/W_0 = 0.454550, limit 0.454667
N = 32768: n = 4, W_n/W_0 = 0.349022, limit 0.349193
N = 32768: n = 8, W_n/W_0 = 0.264108, limit 0.264351
N = 32768: n = 16, W_n/W_0 = 0.198293, limit 0.198635
N = 32768: n = 32, W_n/W_0 = 0.148217, limit 0.148692
N = 32768: n = 64, W_n/W_0 = 0.110441, limit 0.111096
naive alpha n = 2->4: 0.38112, alpha minus predicted bias 0.37925
naive alpha n = 8->16: 0.41349, alpha minus predicted bias 0.41227
naive alpha n = 32->64: 0.42443, alpha minus predicted bias 0.42052
ratio estimator alpha, n = 0: 0.42335
ratio estimator alpha, n = 1: 0.42347
ratio estimator alpha, n = 7: 0.42408
ratio estimator alpha, n = 31: 0.42609
omega-omega_th = 0.3125 eV: N = 512, n = 16, A = 0.222810 1/eV
omega-omega_th = 0.3125 eV: N = 1024, n = 32, A = 0.223739 1/eV
omega-omega_th = 0.3125 eV: N = 2048, n = 64, A = 0.224205 1/eV
pure power law at that energy 0.238996 1/eV, A(N=2048)/power law 0.9381
no core potential: A = rho = 0.1000 1/eV
ALL CHECKS PASSED
```
